# Krylov and Chebyshev propagation of a nuclear-spin density vector: a numerical check

```python
"""Krylov and Chebyshev propagation of a spin density vector.

Result under test: for r(t) = exp(-i L t) r(0), L = kron(H,1) - kron(1,H^T),
and step norm theta = Lambda t (Lambda >= spectral width of H), the errors
relative to |r(0)| obey
    Chebyshev, degree d    : error <= B(d,theta) = 2 sum_{k>d} |J_k(theta)|
    Krylov, dimension m    : error <= 2 B(m-1,theta)
and a Krylov residual integral bounds the error also for contractive
relaxation.  H is in rad/s, times in s, J_k are Bessel functions.
Reference results come from diagonalising H or from a dense exponential.
Model: spins 0,1 start as a singlet, spin 2 is a heteronucleus.
"""
from math import factorial
from time import perf_counter
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, expm
from scipy.special import jv

PROTON_HZ, HETERO_HZ = 8.0, 2.0
TOTAL_TIME = 0.15
TOLERANCE = 1e-8
IZ = sp.csr_matrix(np.diag([0.5, -0.5]))
IPLUS = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))


def larmor(n):
    return np.array([PROTON_HZ, PROTON_HZ, HETERO_HZ] + [PROTON_HZ] * (n - 3))


def couplings(n):
    pairs = {(0, 1): 10.0, (0, 2): 12.0, (1, 2): 2.0}
    for k in range(3, n):
        pairs[(k - 1, k)] = 4.0 if k == 3 else 6.0
    return pairs


def embed(n, k, single):
    left = sp.kron(sp.identity(2**k), single, format="csr")
    return sp.kron(left, sp.identity(2**(n - k - 1)), format="csr")


def scalar_product(n, j, k):
    flip = embed(n, j, IPLUS) @ embed(n, k, IPLUS.T.tocsr())
    return embed(n, j, IZ) @ embed(n, k, IZ) + 0.5 * (flip + flip.T)


def hamiltonian(n, removed_hz):
    h = sp.csr_matrix((2**n, 2**n))
    for k, nu in enumerate(larmor(n) - removed_hz):
        h = h - nu * embed(n, k, IZ)
    for (j, k), value in couplings(n).items():
        h = h + value * scalar_product(n, j, k)
    return (2 * np.pi * h).tocsr()


def width_bound(n, removed_hz):
    return 2 * np.pi * (np.abs(larmor(n) - removed_hz).sum()
                        + sum(abs(v) for v in couplings(n).values()))


def liouvillian(h):
    one = sp.identity(h.shape[0], format="csr")
    return (sp.kron(h, one, format="csr")
            - sp.kron(one, h.T, format="csr")).tocsr()


def initial_vector(n):
    return (-4 / 2**n * scalar_product(n, 0, 1)).toarray().reshape(-1) + 0j


def polarisation(n, r):
    return np.vdot((2 * embed(n, 2, IZ)).toarray().reshape(-1), r).real


def hilbert_reference(h, r, t):
    energy, u = eigh(h.toarray())
    sigma = u.T @ r.reshape(h.shape) @ u
    sigma = sigma * np.exp(-1j * t * (energy[:, None] - energy[None, :]))
    return (u @ sigma @ u.T).reshape(-1)


def bessel_tails(theta, minimum=0):
    """Array whose entry d is 2 sum_{k>d} |J_k(theta)|."""
    top = int(max(theta, minimum) + 40 + 15 * theta**(1 / 3))
    values = np.abs(jv(np.arange(1, top + 1), theta))
    return 2 * np.cumsum(values[::-1])[::-1]


def tail(d, theta):
    return bessel_tails(theta, d)[d]


def needed_degree(theta, eps):
    return int(np.argmax(bessel_tails(theta) <= eps))


def chebyshev(L, r, scale, t, degree):
    weights = jv(np.arange(degree + 1), scale * t)
    previous, current = r, (L @ r) / scale
    result = weights[0] * previous
    if degree > 0:
        result = result - 2j * weights[1] * current
    for k in range(2, degree + 1):
        previous, current = current, 2 * (L @ current) / scale - previous
        result = result + 2 * (-1j)**k * weights[k] * current
    return result


def arnoldi(G, r, m):
    basis = np.zeros((r.size, m + 1), complex)
    hess = np.zeros((m + 1, m), complex)
    basis[:, 0] = r / np.linalg.norm(r)
    for j in range(m):
        w = G @ basis[:, j]
        for _ in range(2):
            overlap = basis[:, :j + 1].conj().T @ w
            w = w - basis[:, :j + 1] @ overlap
            hess[:j + 1, j] += overlap
        hess[j + 1, j] = np.linalg.norm(w)
        basis[:, j + 1] = w / hess[j + 1, j]
    return basis, hess


def krylov(G, r, t, m):
    """Return the propagated vector and the absolute residual bound."""
    basis, hess = arnoldi(G, r, m)
    size = np.linalg.norm(r)
    points = 400
    small_step = expm(hess[:m] * t / points)
    column = np.eye(m, dtype=complex)[:, 0]
    last = [abs(column[-1])]
    for _ in range(points):
        column = small_step @ column
        last.append(abs(column[-1]))
    integral = (sum(last) - 0.5 * (last[0] + last[-1])) * t / points
    result = size * basis[:, :m] @ expm(hess[:m] * t)[:, 0]
    return result, size * hess[m, m - 1].real * integral


# ---- five-spin model: spectrum, width bound, sparsity
n = 5
h_full, h = hamiltonian(n, 0.0), hamiltonian(n, PROTON_HZ)
L_full, L = liouvillian(h_full), liouvillian(h)
scale_full, scale = width_bound(n, 0.0), width_bound(n, PROTON_HZ)
r0 = initial_vector(n)
norm0 = np.linalg.norm(r0)
start = perf_counter()
final = hilbert_reference(h, r0, TOTAL_TIME)
time_hilbert = perf_counter() - start
energy, vectors = eigh(h.toarray())
energy_full = np.linalg.eigvalsh(h_full.toarray())
start = perf_counter()
freq, modes = eigh(L.toarray())
by_modes = modes @ (np.exp(-1j * freq * TOTAL_TIME) * (modes.T @ r0))
time_liouville = perf_counter() - start
differences = np.sort((energy[:, None] - energy[None, :]).reshape(-1))
assert np.allclose(freq, differences, atol=1e-8)
assert np.linalg.norm(by_modes - final) < 1e-10 * norm0
assert np.ptp(energy) <= scale and np.ptp(energy_full) <= scale_full
for spins in range(4, 8):
    entries = liouvillian(hamiltonian(spins, PROTON_HZ)).tocoo()
    off_diagonal = np.sum((entries.row != entries.col) & (entries.data != 0))
    assert off_diagonal == len(couplings(spins)) * 4**spins
print(f"spins {n}, Liouville dimension {4**n}, nonzeros of L {L.nnz}")
print(f"width of H, all Zeeman terms: {np.ptp(energy_full):.2f} rad/s")
print(f"  its cheap bound: {scale_full:.2f} rad/s")
print(f"width of H, 8 Hz common part removed: {np.ptp(energy):.2f} rad/s")
print(f"  its cheap bound Lambda: {scale:.2f} rad/s")


def error(x, reference):
    return np.linalg.norm(x - reference) / norm0


# ---- one-step error against step norm at equal polynomial degree
degree, dim = 6, 7
G = -1j * L
basis, hess = arnoldi(G, r0, dim)
_, hess_full = arnoldi(-1j * L_full, r0, dim)
assert np.allclose(hess, hess_full, atol=1e-7)
assert np.max(np.abs(np.diag(hess[:dim]))) < 1e-8
print(f"one step: Krylov dimension {dim}, Chebyshev degree {degree}")
errors_k, errors_c = [], []
for theta in (1.0, 2.0, 4.0, 8.0):
    t = theta / scale
    exact = hilbert_reference(h, r0, t)
    approx, residual = krylov(G, r0, t, dim)
    err_k = error(approx, exact)
    err_c = error(chebyshev(L, r0, scale, t, degree), exact)
    bound_k, bound_c = 2 * tail(dim - 1, theta), tail(degree, theta)
    assert err_k <= residual / norm0 * 1.001 and err_k <= bound_k
    assert err_c <= bound_c
    errors_k.append(err_k)
    errors_c.append(err_c)
    print(f"theta {theta:.0f} (t = {1e3 * t:.3f} ms): Krylov error {err_k:.2e},"
          f" residual bound {residual / norm0:.2e}, a priori {bound_k:.2e}")
    print(f"  Chebyshev error {err_c:.2e}, a priori {bound_c:.2e}")
order_k = np.log2(errors_k[1] / errors_k[0])
order_c = np.log2(errors_c[1] / errors_c[0])
lead_k = np.prod(np.diag(hess, -1).real) / scale**dim / factorial(dim)
sigma_eig = vectors.T @ r0.reshape(2**n, 2**n) @ vectors
ratio = np.clip((energy[:, None] - energy[None, :]) / scale, -1, 1)
top_term = np.linalg.norm(np.cos((degree + 1) * np.arccos(ratio)) * sigma_eig)
lead_c = top_term / norm0 / 2**degree / factorial(degree + 1)
assert abs(order_k - dim) < 0.2 and abs(order_c - degree - 1) < 0.2
assert abs(errors_k[0] / lead_k - 1) < 0.06
assert abs(errors_c[0] / lead_c - 1) < 0.06
assert lead_k <= lead_c
print(f"observed order, theta 1 to 2: Krylov {order_k:.3f},"
      f" Chebyshev {order_c:.3f}")
print(f"leading error at theta 1: Krylov {lead_k:.3e}, Chebyshev {lead_c:.3e}")

# ---- closed tail bound and large-step degree law
for d, theta in ((8, 2.0), (20, 10.0), (60, 37.7), (1060, 1000.0)):
    s = np.arccosh((d + 1) / theta)
    closed = 2 * np.exp(theta * np.sinh(s) - (d + 1) * s) / (1 - np.exp(-s))
    assert tail(d, theta) <= closed
    print(f"tail d={d}, theta={theta:g}: sum {tail(d, theta):.2e},"
          f" closed bound {closed:.2e}")
excess = needed_degree(1000.0, TOLERANCE) - 1000
law = 0.5 * 1000**(1 / 3) * (3 * np.log(1 / TOLERANCE))**(2 / 3)
assert abs(excess / law - 1) < 0.15
print(f"theta 1000, eps {TOLERANCE:.0e}: degree excess {excess},"
      f" leading law {law:.1f}")

# ---- whole interval in one Chebyshev step, then split into steps
theta_total = scale * TOTAL_TIME
print(f"whole interval {TOTAL_TIME} s: theta = {theta_total:.2f}")
for d in (10, 20, 30, 40, 50, 60):
    err = error(chebyshev(L, r0, scale, TOTAL_TIME, d), final)
    assert err <= tail(d, theta_total) + 1e-12
    print(f"  degree {d}: Chebyshev error {err:.2e}")
totals = []
for steps in (1, 5, 15, 75):
    d = needed_degree(theta_total / steps, TOLERANCE / steps)
    r = r0
    for _ in range(steps):
        r = chebyshev(L, r, scale, TOTAL_TIME / steps, d)
    err = error(r, final)
    assert err <= 1.01 * TOLERANCE
    totals.append(steps * d)
    print(f"  {steps} steps: degree {d}, products {steps * d}, error {err:.1e}")
assert totals == sorted(totals)
d_full = needed_degree(scale_full * TOTAL_TIME, TOLERANCE)
err = error(chebyshev(L_full, r0, scale_full, TOTAL_TIME, d_full), final)
assert err <= 1.01 * TOLERANCE and d_full > totals[0]
print(f"common Zeeman part kept: theta {scale_full * TOTAL_TIME:.2f},"
      f" degree {d_full}; removed: degree {totals[0]}")

# ---- polarisation transfer followed by Krylov steps
r, bound_sum = r0, 0.0
for step in range(1, 16):
    r, bound = krylov(G, r, TOTAL_TIME / 15, 12)
    bound_sum += bound / norm0
    if step % 5 == 0:
        print(f"heteronuclear polarisation at {step * TOTAL_TIME / 15:.2f} s:"
              f" {polarisation(n, r):.6f}")
err = error(r, final)
assert err <= bound_sum + 1e-12
assert abs(np.linalg.norm(r) / norm0 - 1) < 1e-11
assert abs(polarisation(n, r) - polarisation(n, final)) < 1e-6
print(f"15 Krylov steps, dimension 12: error {err:.2e}, bound {bound_sum:.2e}")

# ---- relaxation: local dephasing on four spins
rate = 5.0
n4 = 4
G4 = -1j * liouvillian(hamiltonian(n4, PROTON_HZ))
coherent4 = G4.copy()
for k in range(n4):
    z = 2 * embed(n4, k, IZ)
    G4 = G4 + 0.5 * rate * (sp.kron(z, z.T, format="csr")
                            - sp.identity(4**n4, format="csr"))
start4 = initial_vector(n4)
exact4 = expm(G4.toarray() * TOTAL_TIME) @ start4
undamped4 = expm(coherent4.toarray() * TOTAL_TIME) @ start4
r, bound_sum = start4, 0.0
for _ in range(10):
    r, bound = krylov(G4.tocsr(), r, TOTAL_TIME / 10, 10)
    bound_sum += bound
err4 = np.linalg.norm(r - exact4) / np.linalg.norm(start4)
bound4 = bound_sum / np.linalg.norm(start4)
assert err4 <= bound4 + 1e-12 and err4 < 1e-4
print(f"4 spins, dephasing rate {rate:.0f} 1/s, 10 steps, dimension 10:")
print(f"  error {err4:.2e}, summed residual bound {bound4:.2e}")
print(f"  polarisation at {TOTAL_TIME} s: {polarisation(n4, r):.6f},"
      f" without dephasing {polarisation(n4, undamped4):.6f}")

# ---- cost: multiplication counts without prefactors, and measured times
# The counts ignore conservation of F_z; using it in both methods moves the
# crossover between sparse propagation and diagonalising H to larger n.


def sparse_count(spins):
    d = needed_degree(width_bound(spins, PROTON_HZ) * TOTAL_TIME, TOLERANCE)
    return d, d * (len(couplings(spins)) + 1) * 4**spins


for spins in (5, 7, 10, 12):
    d, count = sparse_count(spins)
    assert count < 64**spins
    print(f"{spins} spins: degree {d}, sparse {count:.2e},"
          f" H diag {8.0**spins:.2e}, L diag {64.0**spins:.2e}")
crossover = next(k for k in range(4, 25) if sparse_count(k)[1] < 8**k)
print(f"sparse count falls below 8^n first at n = {crossover}")
start = perf_counter()
chebyshev(L, r0, scale, TOTAL_TIME, totals[0])
time_sparse = perf_counter() - start
print(f"5 spins, measured: Chebyshev {1e3 * time_sparse:.2f} ms,"
      f" H diag {1e3 * time_hilbert:.2f} ms,"
      f" L diag {1e3 * time_liouville:.0f} ms")
h7 = hamiltonian(7, PROTON_HZ)
L7, r7 = liouvillian(h7), initial_vector(7)
start = perf_counter()
sparse7 = chebyshev(L7, r7, width_bound(7, PROTON_HZ), TOTAL_TIME,
                    sparse_count(7)[0])
time_sparse7 = perf_counter() - start
start = perf_counter()
exact7 = hilbert_reference(h7, r7, TOTAL_TIME)
time_hilbert7 = perf_counter() - start
err7 = np.linalg.norm(sparse7 - exact7) / np.linalg.norm(r7)
assert err7 <= 1.01 * TOLERANCE
print(f"7 spins, measured: Chebyshev {1e3 * time_sparse7:.1f} ms,"
      f" H diag {1e3 * time_hilbert7:.1f} ms")
print(f"7 spins: error {err7:.1e}, polarisation {polarisation(7, sparse7):.6f}")
print("tests ok")
```

It prints:

```
spins 5, Liouville dimension 1024, nonzeros of L 6084
width of H, all Zeeman terms: 288.14 rad/s
  its cheap bound: 427.26 rad/s
width of H, 8 Hz common part removed: 181.89 rad/s
  its cheap bound Lambda: 251.33 rad/s
one step: Krylov dimension 7, Chebyshev degree 6
theta 1 (t = 3.979 ms): Krylov error 1.63e-08, residual bound 1.63e-08, a priori 6.41e-06
  Chebyshev error 2.14e-06, a priori 3.20e-06
theta 2 (t = 7.958 ms): Krylov error 2.03e-06, residual bound 2.05e-06, a priori 8.00e-04
  Chebyshev error 2.53e-04, a priori 4.00e-04
theta 4 (t = 15.915 ms): Krylov error 2.36e-04, residual bound 2.42e-04, a priori 8.15e-02
  Chebyshev error 2.35e-02, a priori 4.08e-02
theta 8 (t = 31.831 ms): Krylov error 2.04e-02, residual bound 2.23e-02, a priori 3.08e+00
  Chebyshev error 7.70e-01, a priori 1.54e+00
observed order, theta 1 to 2: Krylov 6.965, Chebyshev 6.886
leading error at theta 1: Krylov 1.642e-08, Chebyshev 2.194e-06
tail d=8, theta=2: sum 5.54e-06, closed bound 4.21e-05
tail d=20, theta=10: sum 7.61e-06, closed bound 8.45e-05
tail d=60, theta=37.7: sum 8.87e-09, closed bound 1.57e-07
tail d=1060, theta=1000: sum 9.89e-08, closed bound 4.82e-06
theta 1000, eps 1e-08: degree excess 67, leading law 72.5
whole interval 0.15 s: theta = 37.70
  degree 10: Chebyshev error 1.05e+00
  degree 20: Chebyshev error 1.01e+00
  degree 30: Chebyshev error 1.15e+00
  degree 40: Chebyshev error 7.61e-02
  degree 50: Chebyshev error 7.30e-05
  degree 60: Chebyshev error 4.21e-09
  1 steps: degree 60, products 60, error 4.2e-09
  5 steps: degree 22, products 110, error 2.3e-09
  15 steps: degree 13, products 195, error 7.1e-09
  75 steps: degree 8, products 600, error 1.0e-09
common Zeeman part kept: theta 64.09, degree 91; removed: degree 60
heteronuclear polarisation at 0.05 s: -0.561276
heteronuclear polarisation at 0.10 s: -0.104458
heteronuclear polarisation at 0.15 s: -0.305265
15 Krylov steps, dimension 12: error 4.02e-10, bound 4.03e-10
4 spins, dephasing rate 5 1/s, 10 steps, dimension 10:
  error 2.71e-07, summed residual bound 6.32e-07
  polarisation at 0.15 s: -0.099845, without dephasing -0.308433
5 spins: degree 60, sparse 3.69e+05, H diag 3.28e+04, L diag 1.07e+09
7 spins: degree 74, sparse 9.70e+06, H diag 2.10e+06, L diag 4.40e+12
10 spins: degree 93, sparse 1.07e+09, H diag 1.07e+09, L diag 1.15e+18
12 spins: degree 106, sparse 2.31e+10, H diag 6.87e+10, L diag 4.72e+21
sparse count falls below 8^n first at n = 10
5 spins, measured: Chebyshev 4.06 ms, H diag 0.97 ms, L diag 578 ms
7 spins, measured: Chebyshev 73.7 ms, H diag 7.9 ms
7 spins: error 1.9e-09, polarisation -0.307691
tests ok
```
